The carbon-balance window in methane–hydrogen etching

1. The system and the conventions

A flat InAs surface, partly covered by a titanium mask, is exposed to a CH₄/H₂ plasma that lays carbon on both materials and also removes carbon from both. We derive the range of carbon supply in which the open InAs stays clean and goes on etching while a polymer film grows on the mask. Each paragraph marked "Predict" is a place to stop and work out the next step before reading on.

A flux is a number of atoms per unit area and unit time. Carbon is counted in atoms, whichever hydrocarbon group holds them. Let N be the number of carbon atoms per unit area on a surface, let N₁ be the number in one complete layer, and define the coverage x = N/N₁.

For x ≤ 1 the carbon consists of adsorbed methyl groups, and x is the fraction of the surface that they occupy. Carbon beyond the first layer is called polymer. If the polymer holds nₚ carbon atoms per unit volume, its thickness is

h = (x − 1)N₁/nₚ for x ≥ 1.   (1)

Two phrases have a fixed meaning. A surface "stays clean" if x remains below 1 and tends to a limit below 1. A surface "gains polymer" if x grows without bound. A clean surface may therefore carry methyl groups, but no closed layer of them.

2. The premises

The following premises define a model. The chemistry that they assign to InAs and titanium is assumed.

P1. Uniformity. The plasma and the temperature are constant in time, and both surfaces are exposed alike. Each surface is described by one coverage x. No carbon moves from one surface to the other, and products that have left do not return.

P2. Deposition. Carbon sticks at the flux J. This flux is the same on InAs, on titanium and on carbon, whatever the coverage.

P3. Cleaning. Hydrogen atoms and ions remove carbon, without any indium, at a flux proportional to the fraction of the surface that carbon covers. On both materials this flux is E f(x), with

f(x) = x for x ≤ 1, and f(x) = 1 for x > 1.   (2)

Thus E is the cleaning flux of a fully covered surface.

P4. Etching. Indium leaves as In(CH₃)ₘ, and the m carbon atoms of each molecule come from the carbon counted in x. Arsenic leaves at the same flux as indium, as a hydride that carries no carbon. The indium flux is proportional to the methyl coverage up to one layer. A polymer film of thickness h reduces it by the factor exp(−h/ℓ), where ℓ is an attenuation length. By Eq. (1), h/ℓ = (x − 1)/λ with λ = ℓnₚ/N₁. The indium flux is therefore Γ = G g(x), with

g(x) = x for x ≤ 1, and g(x) = exp[−(x − 1)/λ] for x > 1.   (3)

Thus G is the largest indium flux, reached with one complete methyl layer and no polymer. The semiconductor holds nₛ indium atoms per unit volume, so its surface recedes at the speed Γ/nₛ.

P5. Inert mask. The titanium forms no volatile product and is not eroded. It loses carbon by the cleaning of P3 and in no other way.

P6. Parameters and start. J, E, G, m, N₁, nₚ, nₛ and ℓ are positive constants, and J can be set without changing the others. Unless another start is stated, both surfaces have x = 0 at the time t = 0.

3. The carbon balance

Predict. Write down the rate of change of N on the InAs. With what weight does the indium flux enter?

Carbon atoms are conserved, so dN/dt is the flux that sticks minus the fluxes that leave. P2 supplies J and P3 removes E f(x). By P4 each departing indium atom takes m carbon atoms along, so etching removes mG g(x). With N = N₁x,

N₁ dx/dt = J − R(x),   (4)

where the total removal flux is

R(x) = E f(x) + mG g(x).   (5)

By P5 the mask obeys the same two equations with G set to zero. The term mG g(x) is thus the whole difference between the two surfaces.

Predict. At what coverage is R largest on the InAs, and to what value does it tend under a thick film?

Up to x = 1, R = (E + mG)x rises linearly. Beyond x = 1 the cleaning term stays at E while the etching term decays, so R falls toward E. The peak therefore lies at x = 1 and has the height E + mG. On the mask R rises linearly to E and stays there. The next three sections compare J with these two heights by solving Eq. (4).

4. The mask

Predict. What happens on the mask when J is below E, and what happens when it is above?

While x ≤ 1, Eq. (4) for the mask reads N₁ dx/dt = J − Ex. The difference z = x − J/E then obeys dz/dt = −(E/N₁)z and decays exponentially from its initial value −J/E. Hence

x(t) = (J/E)[1 − exp(−Et/N₁)].   (6)

For J < E the coverage tends to J/E, which is below 1, and the mask stays clean. For J = E it approaches 1 from below, and no polymer forms. For J > E it reaches 1 when exp(−Et/N₁) = 1 − E/J, that is, at the time

t₁ = (N₁/E) ln[J/(J − E)].   (7)

From then on f = 1, and Eq. (4) becomes N₁ dx/dt = J − E, a positive constant. Integrating from t₁ and using Eq. (1) gives the polymer thickness on the mask:

h(t) = vₚ(t − t₁), with vₚ = (J − E)/nₚ.   (8)

The three cases cover every positive J. The mask therefore gains polymer if and only if J > E.

5. The semiconductor below one layer

Predict. Can the coverage of the InAs be read off from Eq. (6) without solving a new equation?

It can, because f and g both equal x in the first layer. Define

S = E + mG.   (9)

Equation (4) then reads N₁ dx/dt = J − Sx, which is the equation of the mask with S in the place of E. Its solution is

x(t) = x∞[1 − exp(−t/τ)], with x∞ = J/S and τ = N₁/S.   (10)

For J < S the limit x∞ is below 1, so Eq. (10) holds at all times and the InAs stays clean. This steady state is stable: within the first layer any departure from x∞ decays with the time constant τ. For J = S the coverage tends to 1, which does not meet the definition of a clean surface. For J > S the layer closes, by the same step that gave Eq. (7), at the time

t₂ = (N₁/S) ln[J/(J − S)].   (11)

The InAs therefore stays clean if and only if J < S.

6. The semiconductor under polymer

Predict. For J > S the first layer closes. Can the coverage settle at some value above 1?

It cannot, because R(x) ≤ S at every coverage, so that dx/dt ≥ (J − S)/N₁ > 0. To follow the growth, write y = x − 1 for the number of polymer layers and D = J − E for the excess of deposition over cleaning. Equations (2) to (5) give

N₁ dy/dt = D − mG exp(−y/λ).   (12)

Predict. Equation (12) is nonlinear. Which new variable makes it linear?

Take u = exp(y/λ) = exp(h/ℓ), the factor by which the film reduces the indium flux, so that Γ = G/u. The chain rule gives du/dt = (u/λ) dy/dt. Multiplying Eq. (12) by u then yields

λN₁ du/dt = Du − mG.   (13)

For D > 0 the right side vanishes at u* = mG/D, and the difference u − u* grows at the rate D/(λN₁). If u has the value u₀ at some moment and t′ is the time since that moment,

u = u* + (u₀ − u*) exp[Dt′/(λN₁)], with u* = mG/(J − E).   (14)

For J > S we have D > mG and hence u* < 1. At the closing of the first layer u₀ = 1, so u₀ − u* is positive and u grows without bound. The indium flux G/u falls to zero. The last term of Eq. (12) vanishes with it, and the growth speed of the polymer on the InAs tends to vₚ, the speed on the mask.

7. The window

Predict. Combine the conclusions of Sections 4 and 5. For which J does the InAs stay clean while the mask gains polymer, and how wide is that range?

The mask requires J > E and the InAs requires J < S. Under P1 to P6, both requirements are met if and only if

E < J < E + mG.   (15)

This is the carbon-balance window. It divides the carbon supply into three ranges.

For J < E, both surfaces stay clean. The InAs etches, and the mask carries less than one layer of carbon.

For E < J < E + mG, the InAs stays clean and etches, while polymer grows on the mask.

For J > E + mG, both surfaces gain polymer, and the indium flux dies away.

The width of the window is mG, the largest flux of carbon that the etch product can carry off. Raising E at fixed mG moves both edges up by the same amount and leaves the width unchanged. As G tends to zero the window closes, since Eq. (5) then becomes the same for both surfaces.

Predict. Change P4 so that each arsenic atom also leaves with k methyl groups. Which edge moves?

Arsenic leaves at the same flux as indium, so etching now removes (m + k)G g(x) carbon atoms. The upper edge becomes E + (m + k)G. The lower edge belongs to the mask and stays at E. In what follows k = 0, as in P4.

8. Inside the window

Predict. Does indium leave the clean surface at the flux G?

The steady flux is smaller than G, because the clean surface carries less than one layer of methyl groups. Equations (3) and (10) give the steady indium flux and the etch speed:

Γ∞ = Gx∞ = GJ/(E + mG), and vₑ = Γ∞/nₛ.   (16)

The flux rises in proportion to J and approaches G at the upper edge. Integrating the speed Gx(t)/nₛ over time, with x(t) from Eq. (10), gives the etched depth

d(t) = vₑ(t − τ[1 − exp(−t/τ)]).   (17)

In the steady state Eq. (4) reads J = Ex∞ + mΓ∞. The carbon that arrives is thus shared between cleaning, which takes the fraction E/S, and the etch product, which takes the fraction mG/S. Subtracting E from both sides gives

J − E = mΓ∞ − E(1 − x∞).   (18)

Since x∞ < 1, the inequality J < E + mΓ∞ holds in the window for the actual indium flux as well. That flux itself depends on J, whereas the edge in Eq. (15) contains the constant G.

Predict. After t₁, the left side of Eq. (18) is the flux at which carbon accumulates on the mask. What limit does this place on the polymer grown per unit depth etched, once the etching is steady?

Once the mask's first layer has closed and the etching is steady, Eq. (18) shows that the mask gains fewer than m carbon atoms for each indium atom that leaves an equal area of InAs. For the thicknesses, divide the speed in Eq. (8) by that in Eq. (16):

vₚ/vₑ = (nₛ/nₚ)(S/G)(1 − E/J).   (19)

This ratio is zero at J = E and increases with J. At J = S the last bracket equals mG/S, so the ratio tends to m nₛ/nₚ at the upper edge. Throughout the window, therefore,

0 < vₚ/vₑ < m nₛ/nₚ.   (20)

9. Above the window

Predict. For J > S the indium flux is positive at every finite time after the start. Is the total depth etched finite or infinite?

We count the indium removed per unit area in two stages. In the first stage, up to t₂, integrating N₁ dx/dt = J − Sx gives N₁ = Jt₂ − S∫x dt. The indium removed is G∫x dt, which is

Q₁ = (G/S)(Jt₂ − N₁).   (21)

In the second stage u runs from 1 to infinity. Here Γ = G/u, and Eq. (13) gives dt = λN₁ du/(Du − mG). The indium removed is then

Q₂ = GλN₁ ∫ du/[u(Du − mG)], taken from u = 1 to ∞.

The integrand splits into partial fractions:

1/[u(Du − mG)] = (1/(mG)) [D/(Du − mG) − 1/u].

The square bracket on the right has the antiderivative ln(D − mG/u). This equals ln D at infinity and ln(D − mG) at u = 1. With D = J − E and D − mG = J − S,

Q₂ = (λN₁/m) ln[(J − E)/(J − S)].   (22)

Both amounts are finite. Above the window the etched depth tends to the limit

d∞ = (Q₁ + Q₂)/nₛ,   (23)

which further exposure cannot exceed. As J falls toward S, the logarithms in Eqs. (11) and (22) diverge, and so does this limiting depth.

10. A surface that starts with polymer on it

Predict. Set J inside the window, but let the InAs start with a polymer film of thickness h₀. Does it become clean?

The answer depends on h₀. Inside the window 0 < D < mG, so u* > 1. The value u* now corresponds to a film of positive thickness h* = ℓ ln u*, that is,

h* = ℓ ln[mG/(J − E)].   (24)

In Eq. (14) put u₀ = exp(h₀/ℓ). For h₀ < h* the difference u₀ − u* is negative, and u falls. Setting u = 1 and solving for the time shows that the polymer is gone after

t₃ = (λN₁/D) ln[(u* − 1)/(u* − u₀)].   (25)

The coverage then relaxes from 1 to x∞ with the time constant τ, and steady etching follows. For h₀ > h* the difference is positive, and the film grows without bound although J lies in the window. A film with h₀ = h* is stationary but unstable, since Eq. (14) amplifies a departure of either sign.

The start from x = 0 in P6 is therefore one of the conditions of Eq. (15). The threshold h* diverges at the lower edge of the window and falls to zero at the upper edge. Raising J thus increases the etch speed, by Eq. (16), and reduces the thickness of film from which the surface can recover.

Predict. Which settings of J clear a film of any finite thickness?

For J ≤ E we have D ≤ 0, and Eq. (13) gives du/dt ≤ −mG/(λN₁). Then u reaches 1 in a finite time from any finite u₀. For J > E a film with u₀ > u* keeps growing. Every finite film is therefore cleared if and only if J ≤ E.

11. The role of the coverage laws

Predict. Suppose that Eqs. (2) and (3) are replaced by other laws. Can the upper edge lie above E + mG? Can it lie below?

Let f and g be continuous functions of bounded slope, with values between 0 and 1 and with f(0) = g(0) = 0. Let f = 1 for x ≥ 1, and let g reach 1 somewhere in the first layer, so that E and G keep their meanings. The bounded slope makes the solutions of Eq. (4) unique. A coverage at which R(x) = J is itself a constant solution, so no other solution can cross it.

On the mask, J > E gives dx/dt ≥ (J − E)/N₁ > 0, and polymer grows. For J ≤ E the function J − E f(x) has a zero at some x ≤ 1, which the coverage cannot cross. The lower edge therefore remains E.

On the InAs, let Rₘₐₓ be the largest value of R for 0 ≤ x ≤ 1. If J < Rₘₐₓ, the function J − R is positive at x = 0 and negative at the maximum of R. By the intermediate value theorem it has a first zero below x = 1. The coverage rises toward this zero, and the surface stays clean. If J > Rₘₐₓ, then dx/dt ≥ (J − Rₘₐₓ)/N₁ throughout the first layer, which closes in a finite time. The upper edge is therefore Rₘₐₓ. Since neither f nor g exceeds 1,

Rₘₐₓ ≤ E + mG,   (26)

with equality if and only if f and g equal 1 at the same coverage in the first layer (x ≤ 1). Equations (2) and (3) meet that condition at x = 1.

For a case that does not meet it, keep Eq. (2) and let etching need both a methyl group and a bare site. Take g = 4x(1 − x) in the first layer and g = 0 beyond it, and call this the blocking law. In the first layer R = Ex + 4mGx(1 − x). Its slope E + 4mG(1 − 2x) vanishes at x = 1/2 + E/(8mG), which is below 1 provided that E < 4mG. Inserting this coverage gives

Rₘₐₓ = (E + 4mG)²/(16mG).   (27)

This value exceeds E by (4mG − E)²/(16mG) and falls short of E + mG by E(8mG − E)/(16mG). Both differences are positive for E < 4mG. Under that condition the blocking law leaves a window, narrower than that of Eq. (15).

12. Numerical illustration: InAs with a titanium mask

We return to P1 to P6. All the following parameters are assumed round values, so the results belong to the model and are not measured properties of InAs, titanium or a plasma.

Cleaning flux: E = 3 × 10¹⁵ cm⁻² s⁻¹
Largest indium flux: G = 2 × 10¹⁵ cm⁻² s⁻¹
Methyl groups per indium atom: m = 3
Carbon in one layer: N₁ = 10¹⁵ cm⁻²
Carbon density of the polymer: nₚ = 5 × 10²² cm⁻³
Indium density of the semiconductor: nₛ = 2 × 10²² cm⁻³
Attenuation length: ℓ = 1 nm
Carbon deposition flux: J = 4 × 10¹⁵ cm⁻² s⁻¹

Predict. Find the edges of the window. Does this J lie between them, and what has happened to each surface after 60 s?

The width of the window is mG = 6.0 × 10¹⁵ cm⁻² s⁻¹, and Eq. (15) becomes

3 × 10¹⁵ cm⁻² s⁻¹ < J < 9.0 × 10¹⁵ cm⁻² s⁻¹.

The chosen J lies inside. By Eq. (10) the InAs settles, with the time constant τ = 0.111 s, at the coverage x∞ = 0.444. By Eq. (16) indium then leaves at Γ∞ = 8.89 × 10¹⁴ cm⁻² s⁻¹, and the etch speed is vₑ = 0.444 nm/s. Cleaning removes 1.33 × 10¹⁵ carbon atoms per cm² per second and the etch product removes 2.67 × 10¹⁵. Together they balance J.

On the mask the first layer closes at t₁ = 0.462 s, by Eq. (7), and the polymer then grows at vₚ = 0.200 nm/s. The ratio vₚ/vₑ is 0.450, below the bound of 1.20 set by Eq. (20). After 60 s, Eqs. (17) and (8) give an etched depth of 26.6 nm in the InAs and a polymer thickness of 11.9 nm on the titanium.

Predict. At the same J, would the InAs recover from a starting film 1 nm thick? Would it recover from one 3 nm thick?

The attenuation length corresponds to λ = 5.0 layers, and u* = 6.0. Equation (24) gives the threshold h* = 1.79 nm. The thinner film lies below it and clears in t₃ = 2.11 s, by Eq. (25). The thicker film lies above it and keeps growing.

Predict. Start again from bare surfaces and move J out of the window, first down to an assumed 2 × 10¹⁵ cm⁻² s⁻¹ and then up to an assumed 1.2 × 10¹⁶ cm⁻² s⁻¹. Which of the two requirements fails each time?

The lower flux is below E, so the mask fails to gain polymer. Its coverage settles at 0.667, while the InAs stays clean at the coverage 0.222 and etches at 0.222 nm/s.

The higher flux is above E + mG, so the InAs fails to stay clean. Its first layer closes at t₂ = 0.154 s, by Eq. (11). The polymer growth speed on both surfaces tends to 1.80 nm/s, and by Eq. (23) the etched depth tends to the limit d∞ = 1.01 nm.